# Threshold sensitivity to film thickness in a double-gate junctionless transistor

**Question**

I have a long n-channel junctionless silicon transistor with two gates tied together. The film is 10 nm thick, the donor doping is \(10^{19}\ \mathrm{cm^{-3}}\), and each gate has 1 nm of SiO₂. I need the change of threshold voltage with film thickness, in millivolts per nanometre.

I can find the gate voltage at which the depletion regions from the two sides meet. But electrons don't vanish abruptly at the depletion edge, so I don't know whether that voltage is "the" threshold, or whether its derivative means anything. Does the answer depend on how threshold is defined? And is the effect large compared with doping variations?

**Answer**

**What is held fixed.** Let \(t\) be the film thickness, \(N\) the uniform, fully ionized doping and \(t_{ox}\) the oxide thickness on each side. Only \(t\) varies; \(N\), \(t_{ox}\) and the gate work function stay put. I take 300 K, low drain bias, Boltzmann electrons and no interface charge.

At low drain voltage the current is proportional to mobility times \(n_s\), the number of electrons per gate area in the whole film. If mobility does not depend on \(t\), a constant-current threshold is therefore the gate voltage at which \(n_s\) reaches a fixed value. I use that definition and then compare it with your depletion voltage.

**Equations.** Put \(x=0\) at mid-film and let \(\phi=0\) in neutral silicon of the same doping. With \(v=kT/e\), the electron density is \(Ne^{\phi/v}\), so

\[
\phi''=-\frac{eN}{\varepsilon_{si}}\left(1-e^{\phi/v}\right),\qquad \phi'(0)=0 .
\]

The second condition is symmetry. In the oxide the potential is linear, and continuity of displacement makes its slope \((\varepsilon_{si}/\varepsilon_{ox})\phi'_s\), where \(s\) marks the film surface \(x=t/2\). Hence

\[
V_g-V_{FB}=\phi_s+\frac{\varepsilon_{si}}{\varepsilon_{ox}}\,t_{ox}\,\phi'_s. \tag{1}
\]

**Your depletion voltage.** Drop the electrons and set the mid-film potential to zero. Two integrations give \(\phi'=-eNx/\varepsilon_{si}\) and \(\phi=-eNx^2/(2\varepsilon_{si})\). Inserting \(x=t/2\) in (1),

\[
V_{dep}-V_{FB}=-\frac{eNt^2}{8\varepsilon_{si}}-\frac{eNt\,t_{ox}}{2\varepsilon_{ox}},
\]

\[
\frac{dV_{dep}}{dt}=-eN\left(\frac{t}{4\varepsilon_{si}}+\frac{t_{ox}}{2\varepsilon_{ox}}\right). \tag{2}
\]

A thicker film contains more donor charge. The gates must be more negative to deplete it, so the n-channel threshold falls. For a p-channel device the sign reverses.

**Does the definition matter?** Restore the electrons and first hold the mid-film potential fixed. The differential equation and its starting values at \(x=0\) are then unchanged, so thickening the film merely continues the same solution outward by \(dt/2\). Differentiating (1),

\[
\left.\frac{dV_g}{dt}\right|_{mid}=\frac12\left[\phi'_s+\frac{\varepsilon_{si}}{\varepsilon_{ox}}t_{ox}\phi''_s\right].
\]

Integrating Poisson's equation over half the film, which holds net charge \(e(Nt-n_s)/2\) per area, gives

\[
\phi'_s=-\frac{e(Nt-n_s)}{2\varepsilon_{si}} .
\]

At the surface \(\phi''_s=-e(N-n_{edge})/\varepsilon_{si}\), where \(n_{edge}\) is the electron density there. The added slices, \(dt/2\) on each side, also raise \(n_s\) by \(n_{edge}\,dt\). If \(n_{edge}\) is negligible, fixed mid-film potential and fixed \(n_s\) are the same condition, and

\[
\frac{dV_{th}}{dt}\simeq-\left[\frac{eN\,t_{ox}}{2\varepsilon_{ox}}+\frac{e(Nt-n_s)}{4\varepsilon_{si}}\right]. \tag{3}
\]

For \(n_s\ll Nt\) this becomes (2). The slope is thus insensitive to the chosen current level, provided that level is low.

The threshold itself does depend on the level. At low density the potential near mid-film is \(\phi_m-eNx^2/(2\varepsilon_{si})\), so the electrons form a Gaussian of standard deviation \(L_D=\sqrt{\varepsilon_{si}v/(eN)}\). Integrating it gives \(n_s=\sqrt{2\pi}\,N L_D e^{\phi_m/v}\). Adding \(\phi_m\) to the depletion voltage,

\[
V_{th}\simeq V_{dep}+v\ln\frac{n_s}{\sqrt{2\pi}\,N L_D}. \tag{4}
\]

The logarithm shifts the threshold but does not contain \(t\).

**Numbers.** With relative permittivities 11.7 for silicon and 3.9 for SiO₂, start from

\[
\frac{eN}{\varepsilon_0}=\frac{(1.602\times10^{-19})(10^{25})}{8.854\times10^{-12}}\ \mathrm{V/m^2}=181\ \mathrm{mV/nm^2}.
\]

The two parts of (2) are

\[
\text{oxide: }\frac{181\times1}{2\times3.9}=23.2\ \mathrm{mV/nm},\qquad
\text{silicon: }\frac{181\times10}{4\times11.7}=38.7\ \mathrm{mV/nm}.
\]

Therefore

\[
\boxed{\frac{dV_{th}}{dt}\approx-62\ \mathrm{mV/nm}}
\]

The parts are equal when \(t=2t_{ox}\varepsilon_{si}/\varepsilon_{ox}=6\) nm. In thinner films the oxide part of the slope is the larger one; in thicker films the silicon part is. In (2) the total sensitivity grows with \(t\); below roughly 6 nm, quantum confinement, treated further on, reverses that trend. For a finite change, the depletion voltage relative to flat band is \(-365.4\), \(-425.3\) and \(-489.1\) mV at 9, 10 and 11 nm. Losing a nanometre raises it by 59.9 mV; gaining one lowers it by 63.8 mV.

I also integrated the full nonlinear Poisson equation, found the gate voltage at fixed \(n_s\), and differentiated numerically in \(t\):

- \(n_s=10^{10}\ \mathrm{cm^{-2}}\): \(-61.83\) mV/nm; equation (3) gives \(-61.83\).
- \(n_s=10^{11}\ \mathrm{cm^{-2}}\): \(-61.48\) mV/nm; equation (3) gives \(-61.48\).
- \(n_s=10^{12}\ \mathrm{cm^{-2}}\): \(-58.02\) mV/nm; equation (3) gives \(-58.00\).

The last criterion is a tenth of the donor sheet density \(Nt=10^{13}\ \mathrm{cm^{-2}}\), so it removes a tenth of the silicon part.

Your suspicion about \(V_{dep}\) is justified: the film still holds \(7.6\times10^{11}\) electrons per cm² there. For \(n_s=10^{11}\ \mathrm{cm^{-2}}\) the threshold is \(-510\) mV relative to flat band, 85 mV below \(V_{dep}\). (Fermi–Dirac statistics would lower this value by about 3 mV, with no visible change in the slopes.) Yet the slopes differ by less than 1%. This does not cover a threshold extrapolated from the strongly conducting part of the current curve, which is a different definition.

**When (3) fails.** It needs few electrons at the film edge. At low density the extra \(n_{edge}\,dt\) must be cancelled by lowering the mid-film potential, which adds the slope

\[
-v\,\frac{n_{edge}}{n_s}\simeq-\frac{v}{\sqrt{2\pi}L_D}\,e^{-t^2/(8L_D^2)} .
\]

Here \(L_D=1.293\) nm and \(v=25.85\) mV, so the term is about \(-0.005\) mV/nm at 10 nm. At 5 nm it is about \(-1.2\) mV/nm. The integration for a 5 nm film at \(n_s=10^{11}\ \mathrm{cm^{-2}}\) gives \(-43.5\) mV/nm against \(-42.1\) from (3), a difference of the expected sign and size. These 5 nm figures are classical; confinement, treated next, changes the slope much more at that thickness.

**Quantum confinement.** Depletion leaves the electrons in a parabolic well, cut off by the oxide walls. Let \(E_j\) be the subband energies above the bottom of the well, \(g\) the number of equivalent valleys and \(m_d\) the in-plane density-of-states mass. At low density

\[
n_s\propto e^{\phi_m/v}S,\qquad S=\sum_j g\,m_d\,e^{-E_j/kT}.
\]

Fixed \(n_s\) requires \(d\phi_m/dt=-v\,d\ln S/dt\), and this adds to (2). Moving the walls outward lowers the levels and increases \(S\), so the extra slope is negative. For a (100) film with impenetrable walls it is \(-0.85\) mV/nm, giving \(-62.7\) mV/nm in total. Most of the confinement energy is set by the parabola, whose curvature depends on \(N\) and not on \(t\); that is why a noticeable level shift produces a small slope. For the heavy-mass valleys, the ground level of the uncut parabola is 18 meV. In thinner films the walls matter more. At 5 nm, again with impenetrable walls, the extra slope, which includes the effect of edge electrons, is about \(-12\) mV/nm and the total is near \(-55\) mV/nm, so (3) alone is not adequate there. A finite oxide barrier of about 3.1 eV lets the electrons spread slightly into the oxide. At 5 nm it reduces the size of this extra slope by 1.5 to 2 mV/nm for an oxide mass of 0.4 to 0.5 \(m_e\); at 10 nm it reduces it by about 0.4 mV/nm.

**Comparison with doping.** In (4), \(V_{dep}-V_{FB}\) is proportional to \(N\), while \(NL_D\propto\sqrt N\). Thus, at fixed \(t\) and \(n_s\),

\[
\frac{d(V_{th}-V_{FB})}{d\ln N}\simeq(V_{dep}-V_{FB})-\frac v2=-438\ \mathrm{mV},
\]

or \(-4.4\) mV for 1% more doping. With a fixed gate work function, \(V_{FB}\) itself rises by \(v\,d\ln N\), about 0.3 mV, because the silicon Fermi level moves up. The net shift is about \(-4.1\) mV.

A gate area of 100 nm by 100 nm covers on average 1000 dopants. If their number follows Poisson statistics, its relative spread is \(1/\sqrt{1000}=3.2\%\), which gives roughly 13 mV of threshold spread (13.8 mV if the flat-band shift is ignored). A uniform thickness error of about 0.2 nm does the same. One added atomic layer of silicon, a quarter of the roughly 0.543 nm lattice constant, shifts the threshold by \(-8.4\) mV. So both sources matter at this size. The dopant estimate ignores where the dopants sit, so it is only a rough scale.

**What "long" means.** If the few electrons left in the depleted film are neglected, a disturbance from source or drain obeys Laplace's equation. Try \(e^{-y/\lambda}\) along the channel, with \(\cos(x/\lambda)\) in silicon and \(\sin[(t/2+t_{ox}-x)/\lambda]\) in oxide, which vanishes at the gate. Matching potential and displacement at the interface gives

\[
\tan\frac{t}{2\lambda}\,\tan\frac{t_{ox}}{\lambda}=\frac{\varepsilon_{ox}}{\varepsilon_{si}},
\]

whose largest solution is \(\lambda=4.9\) nm. Equal disturbances of this shape at both ends leave a fraction \(1/\cosh(L/2\lambda)\) at mid-channel. For \(L=100\) nm that is 0.08 mV per volt, and it changes by about 0.05 mV/V per nanometre of film. A disturbance that is uniform across the film excites this mode about 15% more strongly, giving 0.09 mV/V and 0.06 mV/V per nanometre. Both are negligible here, and screening by the remaining electrons makes the disturbance at mid-channel smaller still.

**Relation to real devices.** The oxide field at full depletion is 2.3 MV/cm, below the rough 10 MV/cm breakdown scale of good SiO₂. The band bending across half the film, 0.19 V, is far below the 1.12 eV gap, so the bands do not overlap across the film. Direct tunnelling through 1 nm of SiO₂ adds gate leakage, which this electrostatic calculation omits. With another insulator, (2) gives the same slope if \(t_{ox}/\varepsilon_{ox}\) is unchanged. Mobility may also vary with thickness: by (4), a 10% rise per nanometre would lower a constant-current threshold by a further \(0.1v\approx2.6\) mV/nm in the low-density limit; at \(n_s=10^{11}\ \mathrm{cm^{-2}}\) the full Poisson equation gives about 3.1 mV/nm.

The largest change comes from geometry. If your device has one gate and no field at the back surface, it is half of a double-gate film of thickness \(2t\). The chain rule then gives

\[
\frac{dV_{dep}}{dt}=-2\,(23.2+2\times38.7)\approx-201\ \mathrm{mV/nm}
\]

for the same 10 nm of silicon. This case sits near the limit of the model. The band bending across the film is 0.77 V at full depletion, and at threshold the gated surface lies 0.8 to 1 V below neutral silicon, close to hole inversion. The estimate holds only while surface holes are negligible. A very low current criterion, a thicker film or band-gap narrowing at this doping can break it. The \(-62\) mV/nm figure belongs to the symmetric double gate. The remaining values are in the numerical output below.

## Table of computed values

```
Film thickness: 10.0 nm
Oxide thickness: 1.0 nm
Doping: 1.0e+19 cm^-3
Temperature: 300 K
Relative permittivity, silicon: 11.7
Relative permittivity, oxide: 3.9
Thermal voltage: 25.85 mV
Debye length: 1.293 nm
Slope, oxide part: -23.20 mV/nm
Slope, silicon part: -38.66 mV/nm
Slope, full depletion: -61.86 mV/nm
Slope curvature: -3.87 mV/nm^2
Vdep-Vfb at 9 nm: -365.38 mV
Vdep-Vfb at 10 nm: -425.31 mV
Vdep-Vfb at 11 nm: -489.11 mV
ns left at Vdep: 7.55e+11 cm^-2
Vth-Vfb at ns=1e11 cm^-2: -510.18 mV
Integrated slope, ns=1e+10 cm^-2: -61.83 mV/nm
  formula: -61.83 mV/nm
Integrated slope, ns=1e+11 cm^-2: -61.48 mV/nm
  formula: -61.48 mV/nm
Integrated slope, ns=1e+12 cm^-2: -58.02 mV/nm
  formula: -58.00 mV/nm
Integrated slope at 400 K, ns=1e11: -61.52 mV/nm
Integrated slope, 5 nm film, ns=1e11: -43.54 mV/nm
  formula, 5 nm film: -42.14 mV/nm
Heavy-mass oscillator ground level: 17.93 meV
Quantum extra slope: -0.846 mV/nm
  shift on doubling mesh: 7.7e-05 mV/nm
Low-density slope with quantum term: -62.71 mV/nm
Silicon lattice constant (rough): 0.543 nm
Vth shift per added atomic layer: -8.40 mV
Vth shift per +1% doping, integrated: -4.38 mV
  formula: -4.38 mV
Gate length and width for estimates: 100 nm
Mean dopant number under gate: 1000
Rough random-dopant spread: 13.8 mV
Thickness error of equal effect: 0.22 nm
Decay length: 4.92 nm
End effect per volt: 0.077 mV/V
  its thickness slope per volt: 0.054 mV/nm/V
Oxide field at Vdep: 2.32 MV/cm
Silicon edge field at Vdep: 0.77 MV/cm
Band bending across half film: 0.193 V
Silicon gap (rough): 1.12 eV
Oxide barrier (rough): 3.1 eV
Oxide tunnelling mass (rough): 0.5 m_e
Oxide tunnelling factor: 2.9e-06
Peak electron density, ns=1e11: 3.05e+17 cm^-3
Conduction-band effective density: 2.74e+19 cm^-3
Edge hole density, ns=1e11: 5.2e+05 cm^-3
```
